# Equilibrium Donor Incorporation in a Strongly Degenerate Parabolic Band: verification in Python

```python
"""
Equilibrium incorporation of fully ionised donors in a parabolic band.
Result under test: F(eta)*exp(eta) = A, donors = Nc*F(eta), and for L = ln A
going to infinity donors/(Nc*c*L**1.5) -> 1, with c = 4/(3 sqrt(pi)).
eta: (Fermi energy - band edge)/kT;  F: normalised Fermi integral of order 1/2
A: dopant activity times incorporation constant, divided by Nc
Nc: effective density of states;  Ns: density of substitutional sites
Example: Ge-doped GaN, Ga-rich molecular-beam epitaxy, rough parameters.
Lengths are in nm and energies in eV; densities are printed in cm^-3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma, lambertw

nodes, weights = np.polynomial.legendre.leggauss(400)
c = 4 / (3 * np.sqrt(np.pi))


def fermi(order, eta):
    """Normalised Fermi integral; Sommerfeld series for eta > 60."""
    if eta > 60 and order in (0.5, -0.5):
        s2, s4 = np.pi**2 / 8, 7 * np.pi**4 / 640
        if order == 0.5:
            return c * eta**1.5 * (1 + s2 / eta**2 + s4 / eta**4)
        return c * eta**0.5 * (1.5 - 0.5 * s2 / eta**2 - 2.5 * s4 / eta**4)
    top = np.sqrt(max(eta, 0) + 45)
    u = top * (nodes + 1) / 2
    f = u**(2 * order + 1) * expit(eta - u * u)
    return top / gamma(order + 1) * np.sum(weights * f)


def f_half(eta):
    return fermi(0.5, eta)


def nonparabolic(eta, beta):
    """Electron density / Nc for E(1 + alpha E) = hbar^2 k^2/2m, beta=alpha kT."""
    top = np.sqrt(max(eta, 0) + 45)
    u = top * (nodes + 1) / 2
    b = beta * u * u
    f = u**2 * np.sqrt(1 + b) * (1 + 2 * b) * expit(eta - u * u)
    return 2 * top / np.sqrt(np.pi) * np.sum(weights * f)


def solve(L, density=f_half, shift=lambda eta: 0.0, ln_sites=np.inf,
          ln_acceptor=-np.inf):
    """eta from incorporation plus neutrality. Triple acceptors carry the
    charge exp(ln_acceptor + 3 eta), in units of Nc."""
    def mismatch(eta):
        y = L - eta + shift(eta)
        supplied = y - np.logaddexp(0, y - ln_sites)
        needed = np.logaddexp(np.log(density(eta)), ln_acceptor + 3 * eta)
        return supplied - needed
    return brentq(mismatch, -40, 1.5 * abs(L) + 50, xtol=1e-11, rtol=1e-13)


def eta_of(density_ratio):
    return brentq(lambda e: f_half(e) - density_ratio, -40, 400, xtol=1e-12)


# Example inputs
T, mass, eps_r, gap = 1000.0, 0.20, 9.0, 3.0
hole_mass, binding, vacancy_energy = 1.5, 0.030, 2.0
sites_cm3, target_cm3, anchor_cm3 = 4.4e22, 1e20, 1e18
kT = sc.k * T / sc.e


def dos(m, temp):
    return 2 * (2 * np.pi * m * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-6


Nc = dos(mass, T)
nc_nm = Nc * 1e-21
site_ratio = sites_cm3 / Nc
q = np.sqrt(2 * mass * sc.m_e * sc.k * T) / sc.hbar * 1e-9
bjerrum = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_r * sc.k * T) * 1e9


def exchange(eta):
    """Exchange lowering of the electron chemical potential, in kT."""
    return bjerrum * q * fermi(-0.5, eta) / (2 * np.sqrt(np.pi))


def kappa(eta):
    """Inverse linear screening length of the electron gas, 1/nm."""
    return np.sqrt(4 * np.pi * bjerrum * nc_nm * fermi(-0.5, eta))


def screening(eta):
    """Lowering per added donor from the ion-electron free energy, in kT.
    The long-wavelength response is used at every wave vector, an approximation."""
    d = 1e-3 * max(1, abs(eta))
    dlog = np.log(fermi(-0.5, eta + d) / fermi(-0.5, eta - d)) / (2 * d)
    follow = 0.5 * dlog * f_half(eta) / fermi(-0.5, eta)
    return 0.5 * bjerrum * kappa(eta) * (1 + follow)


def coulomb(eta):
    return exchange(eta) + screening(eta)


eta0 = eta_of(target_cm3 / Nc)
L0 = eta0 + np.log(target_cm3 / Nc)

# Fermi integrals against adaptive quadrature
for e in (-3.0, 4.5, 80.0):
    g = lambda x: np.sqrt(x) * expit(e - x)
    mid = max(e, 1.0)
    ref = quad(g, 0, mid, limit=200)[0] + quad(g, mid, mid + 60, limit=200)[0]
    assert abs(f_half(e) / (ref * 2 / np.sqrt(np.pi)) - 1) < 1e-6

# Electron density by explicit integration over wave vectors
hb2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
n_k = quad(lambda k: k * k / np.pi**2 * expit(eta0 - hb2m * k * k / kT),
           0, 8, limit=200)[0] * 1e21
assert abs(n_k / target_cm3 - 1) < 1e-6

# Incorporation balance against direct minimisation of the grand potential
site_energy = np.log(site_ratio) - L0


def grand_potential(eta):
    d = f_half(eta)
    x = d / site_ratio
    mixing = site_ratio * (x * np.log(x) + (1 - x) * np.log1p(-x))
    return eta * d - fermi(1.5, eta) + mixing + site_energy * d


best = minimize_scalar(grand_potential, bounds=(-5, 15), method="bounded",
                       options={"xatol": 1e-9}).x
eta_sites = solve(L0, ln_sites=np.log(site_ratio))
assert abs(best - eta_sites) < 1e-5


# Local exponent against finite differences of solved balances
def exponent(eta):
    return fermi(-0.5, eta) / (fermi(-0.5, eta) + f_half(eta))


def numeric_slope(L, h, **kw):
    up, down = f_half(solve(L + h, **kw)), f_half(solve(L - h, **kw))
    return np.log(up / down) / (2 * h)


assert abs(numeric_slope(L0, 1e-3) - exponent(eta0)) < 1e-5
assert abs(numeric_slope(-15, 1e-2) - 0.5) < 1e-3
eta_200 = solve(200)
assert abs(numeric_slope(200, 0.1) * (2 * eta_200 + 3) / 3 - 1) < 1e-3


# Lambert solution of the leading degenerate balance
def eta_lambert(L):
    return 1.5 * lambertw(2 / 3 * np.exp(2 / 3 * (L - np.log(c)))).real


assert abs(eta_lambert(200) - eta_200) < 1e-4


# Three-halves law, its first correction, and freedom of activity reference
def law_ratio(L, **kw):
    return f_half(solve(L, **kw)) / (c * L**1.5)


def first_correction(L):
    return 1.5 * (1.5 * np.log(L) + np.log(c)) / L


assert abs((1 - law_ratio(1e4)) / first_correction(1e4) - 1) < 2e-3
assert abs(law_ratio(1e6) - 1) < 1e-4
assert abs(f_half(solve(1e6 + np.log(1000))) / (c * 1e9) - 1) < 1e-4
assert abs(numeric_slope(1e6, 1e3) * 1e6 - 1.5) < 1e-3


# Exchange formula against the double integral over wave vectors.
# The grids are offset by a sixth of a step, which cancels the leading
# error of the logarithmic singularity.
def exchange_integral(eta, step=0.01):
    i = np.arange(int(7.2 / step))
    u = (i + 0.5) * step
    w = (i + 0.5 + 1 / 6) * step
    kernel = np.log((u[:, None] + w) / np.abs(u[:, None] - w))
    return step**2 * (u * expit(eta - u * u)) @ kernel @ (w * expit(eta - w * w))


dI = (exchange_integral(eta0 + 0.05) - exchange_integral(eta0 - 0.05)) / 0.1
# free-energy derivative with respect to density, in kT
mu_x = (4 * np.pi * bjerrum * q / (8 * np.pi**4) * dI
        * 4 * np.pi**2 / (np.sqrt(np.pi) * fermi(-0.5, eta0)))
assert abs(mu_x / exchange(eta0) - 1) < 3e-3

# Energy of one ion from its Fourier integral, with the long-wavelength
# screening response used at every wave vector
kap = kappa(eta0)
ion = bjerrum * kap**2 / np.pi * quad(lambda k: 1 / (k * k + kap**2),
                                      0, np.inf)[0]
assert abs(ion / (0.5 * bjerrum * kap) - 1) < 1e-7

# Coulomb shifts leave the leading law intact
cr = [law_ratio(L, shift=coulomb) for L in (1e4, 1e6, 1e8)]
assert abs(cr[2] - 1) < 1e-3 and abs(cr[2] - 1) < abs(cr[1] - 1)

# Effects that replace the leading law
assert abs(nonparabolic(50, 1.0) / (c * (50 * 51)**1.5) - 1) < 0.01
ln_acc = np.log(3 * site_ratio) - vacancy_energy / kT


def compensated(L):
    eta = solve(L, ln_acceptor=ln_acc)
    return f_half(eta) + np.exp(ln_acc + 3 * eta), eta


s_comp = np.log(compensated(60.5)[0] / compensated(59.5)[0])
assert abs(s_comp - 0.75) < 1e-3


def with_discrete_level(L):
    eta = solve(L)
    return f_half(eta) * (1 + 2 * np.exp(eta + binding / kT))


s_neutral = np.log(with_discrete_level(30.5) / with_discrete_level(29.5))
assert abs(s_neutral - 1) < 1e-3

# Printed results
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, mass = {mass:.2f} m0")
print(f"dielectric constant = {eps_r:.1f}, gap = {gap:.1f} eV (rough)")
print(f"Nc = {Nc:.4e} cm^-3, sites = {sites_cm3:.2e} cm^-3")
print(f"prefactor c = {c:.5f}")
eta_a = eta_of(anchor_cm3 / Nc)
L_a = eta_a + np.log(anchor_cm3 / Nc)
print(f"Activity unit: a1 gives {anchor_cm3:.0e} cm^-3; ln A = {L_a:.4f}")
print("ND (cm^-3) | eta | EF-Ec (eV) | ln A | a/a1 | exponent")
for n in (1e18, 1e19, 3e19, 1e20, 2e20, 3e20):
    e = eta_of(n / Nc)
    L = e + np.log(n / Nc)
    print(f"{n:.0e} | {e:.3f} | {e*kT:.3f} | {L:.3f} | "
          f"{np.exp(L-L_a):.3e} | {exponent(e):.3f}")
e2 = eta_of(2 * target_cm3 / Nc)
cost = 2 * np.exp(e2 - eta0)
print(f"Activity factor for 1e20 -> 2e20 cm^-3: {cost:.2f}")
print(f"Square-root law, a/a1 for 1e20: {(target_cm3/anchor_cm3)**2:.1e}")
eW = eta_lambert(L0)
print(f"At 1e20: A = {np.exp(L0):.2f}, ND/Nc = {target_cm3/Nc:.4f}")
print(f"Lambert eta = {eW:.4f}, leading ND = {Nc*c*eW**1.5:.3e} cm^-3")
print(f"Degenerate exponent 3/(2 eta+3) = {3/(2*eta0+3):.4f}")
print(f"Bare L^1.5 law at 1e20 activity: {Nc*c*L0**1.5:.3e} cm^-3")
print("L | eta | ND/(Nc c L^1.5) | 1 - first correction")
for L in (10, 100, 1e3, 1e4, 1e6):
    print(f"{L:.0e} | {solve(L):.3f} | {law_ratio(L):.6f} | "
          f"{1-first_correction(L):.6f}")
print("Same ratio with Coulomb shifts, L = 1e4, 1e6, 1e8:")
print("  " + ", ".join(f"{r:.6f}" for r in cr))
print("Neglected effects at the activity for ideal 1e20 cm^-3:")
print(f"exchange = {exchange(eta0)*kT:.4f} eV")
print(f"ion screening = {screening(eta0)*kT:.4f} eV")
print(f"screening length = {1/kap:.3f} nm")
print(f"ND with both = {Nc*f_half(solve(L0, shift=coulomb)):.3e} cm^-3")
alpha = (1 - mass)**2 / gap
np_density = lambda e: nonparabolic(e, alpha * kT)
print(f"nonparabolicity alpha = {alpha:.3f} 1/eV")
print(f"ND nonparabolic = {Nc*np_density(solve(L0, np_density)):.3e} cm^-3")
print(f"ND with site filling = {Nc*f_half(eta_sites):.4e} cm^-3")
holes = dos(hole_mass, T) * np.exp(-gap / kT - eta0)
print(f"holes (mass {hole_mass:.1f} m0) = {holes:.2e} cm^-3")
dc, ec = compensated(L0)
print(f"Ga vacancy(3-) energy at band edge = {vacancy_energy:.1f} eV (rough)")
print(f"compensated: ND = {Nc*dc:.3e}, n = {Nc*f_half(ec):.3e} cm^-3")
need = kT * (3 * eta0 + np.log(3 * site_ratio / (0.01 * f_half(eta0))))
print(f"vacancy energy for 1 % compensation = {need:.3f} eV")
ex = brentq(lambda e: ln_acc + 3 * e - np.log(f_half(e)), 0, 30)
Lx = ex + np.log(2 * f_half(ex))
print(f"vacancy charge equals n at n = {Nc*f_half(ex):.3e} cm^-3")
print(f"  there ND = {2*Nc*f_half(ex):.3e} cm^-3, a/a1 = {np.exp(Lx-L_a):.3e}")
print(f"ultimate exponent with vacancies = {s_comp:.4f}")
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * eps_r / mass
print(f"donor Bohr radius = {bohr:.3f} nm")
print(f"low-temperature Mott density (0.25/aB)^3 = {(0.25/bohr)**3*1e21:.2e} cm^-3")
ratio0 = 2 * np.exp(eta0 + binding / kT)
print(f"if a {binding*1e3:.0f} meV level persisted: neutral/ionised = {ratio0:.1f}")
e300 = eta_of(target_cm3 / dos(mass, 300.0))
print(f"1e20 cm^-3 frozen in, 300 K: EF-Ec = {e300*sc.k*300/sc.e:.3f} eV")
print("PASS")
```

It prints:

```
T = 1000 K, kT = 0.08617 eV, mass = 0.20 m0
dielectric constant = 9.0, gap = 3.0 eV (rough)
Nc = 1.3660e+19 cm^-3, sites = 4.40e+22 cm^-3
prefactor c = 0.75225
Activity unit: a1 gives 1e+18 cm^-3; ln A = -5.2030
ND (cm^-3) | eta | EF-Ec (eV) | ln A | a/a1 | exponent
1e+18 | -2.589 | -0.223 | -5.203 | 1.000e+00 | 0.494
1e+19 | -0.056 | -0.005 | -0.367 | 1.259e+02 | 0.444
3e+19 | 1.541 | 0.133 | 2.328 | 1.864e+03 | 0.366
1e+20 | 4.361 | 0.376 | 6.352 | 1.043e+05 | 0.239
2e+20 | 7.118 | 0.613 | 9.802 | 3.286e+06 | 0.169
3e+20 | 9.393 | 0.809 | 12.483 | 4.795e+07 | 0.135
Activity factor for 1e20 -> 2e20 cm^-3: 31.51
Square-root law, a/a1 for 1e20: 1.0e+04
At 1e20: A = 573.62, ND/Nc = 7.3209
Lambert eta = 4.4106, leading ND = 9.518e+19 cm^-3
Degenerate exponent 3/(2 eta+3) = 0.2559
Bare L^1.5 law at 1e20 activity: 1.645e+20 cm^-3
L | eta | ND/(Nc c L^1.5) | 1 - first correction
1e+01 | 7.283 | 0.636276 | 0.524621
1e+02 | 93.478 | 0.903910 | 0.900654
1e+03 | 989.938 | 0.984947 | 0.984885
1e+04 | 9986.471 | 0.997971 | 0.997970
1e+06 | 999979.561 | 0.999969 | 0.999969
Same ratio with Coulomb shifts, L = 1e4, 1e6, 1e8:
  1.004921, 1.000597, 1.000060
Neglected effects at the activity for ideal 1e20 cm^-3:
exchange = 0.0696 eV
ion screening = 0.0823 eV
screening length = 1.170 nm
ND with both = 1.531e+20 cm^-3
nonparabolicity alpha = 0.213 1/eV
ND nonparabolic = 1.112e+20 cm^-3
ND with site filling = 9.9946e+19 cm^-3
holes (mass 1.5 m0) = 2.72e+03 cm^-3
Ga vacancy(3-) energy at band edge = 2.0 eV (rough)
compensated: ND = 1.036e+20, n = 9.888e+19 cm^-3
vacancy energy for 1 % compensation = 2.143 eV
vacancy charge equals n at n = 1.362e+20 cm^-3
  there ND = 2.723e+20 cm^-3, a/a1 = 8.388e+05
ultimate exponent with vacancies = 0.7500
donor Bohr radius = 2.381 nm
low-temperature Mott density (0.25/aB)^3 = 1.16e+18 cm^-3
if a 30 meV level persisted: neutral/ionised = 222.0
1e20 cm^-3 frozen in, 300 K: EF-Ec = 0.391 eV
PASS
```
